# Exactly One Active Donor When Implantation Stops at the First Detected Ion: verification in Python

```python
"""
Result under test: implantation at one site stops at the first detected ion.
Each ion is detected with probability eta and activated with probability y,
independently, without dark counts. Then the probability of exactly one
active donor is
    P1 = eta*y / s**2,   s = eta + y - eta*y.
The reference follows the process event by event from elementary outcomes.
A kernel is a list whose entry k is the probability that one event (an ion or
a beam pulse) adds k active donors and is silent, or adds k and stops the beam.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import binom, maxwell, poisson


def follow_process(silent, stop, size=100):
    """Distribution of the active-donor number when the beam has stopped."""
    running = np.zeros(size)
    running[0] = 1.0
    finished = np.zeros(size)
    while running.sum() > 1e-15:
        finished += np.convolve(running, stop)[:size]
        running = np.convolve(running, silent)[:size]
    return finished


def ion_process(eta, y):
    return follow_process([(1 - eta) * (1 - y), (1 - eta) * y],
                          [eta * (1 - y), eta * y])


def p_one(eta, y):
    return eta * y / (eta + y - eta * y) ** 2


def p_one_joint(p11, p10, p01, p00):
    """First index: detected; second index: active."""
    return p11 / (1 - p00) + p10 * p01 / (1 - p00) ** 2


def p_one_pulsed(eta, y, mu, dark):
    s = eta + y - eta * y
    a = np.exp(-mu * y)
    b = (1 - dark) * np.exp(-mu * s)
    da, db = mu * y * a, mu * (1 - eta) * y * b
    return (da - db) / (1 - b) + (a - b) * db / (1 - b) ** 2


def pulse_process(eta, y, mu, dark, nmax=30):
    """Explicit sum over the number of ions in each pulse."""
    k = np.arange(nmax + 1)
    silent, stop = np.zeros(nmax + 1), np.zeros(nmax + 1)
    for n in range(nmax + 1):
        weight = poisson.pmf(n, mu) * binom.pmf(k, n, y)
        quiet = (1 - dark) * (1 - eta) ** n
        silent += weight * quiet
        stop += weight * (1 - quiet)
    return follow_process(silent, stop)


# Main formula and full distribution against the event-by-event process
largest_error = 0.0
for eta in (0.3, 0.6, 0.95, 1.0):
    for y in (0.1, 0.5, 0.85, 1.0):
        dist = ion_process(eta, y)
        s = eta + y - eta * y
        k = np.arange(1, len(dist))
        law = np.r_[eta * (1 - y) / s,
                    p_one(eta, y) * ((1 - eta) * y / s) ** (k - 1)]
        largest_error = max(largest_error, np.abs(dist - law).max())
        assert abs(dist @ np.arange(len(dist)) - y / eta) < 1e-10
assert largest_error < 1e-12

# Random simulation of the example, ion by ion
eta0, y0 = 0.95, 0.85
rng = np.random.default_rng(7)
trials = 400000
active = np.zeros(trials, dtype=int)
ions = np.zeros(trials, dtype=int)
open_sites = np.arange(trials)
while open_sites.size:
    ions[open_sites] += 1
    active[open_sites] += rng.random(open_sites.size) < y0
    detected = rng.random(open_sites.size) < eta0
    open_sites = open_sites[~detected]
p1 = p_one(eta0, y0)
simulated = np.mean(active == 1)
sim_error = np.sqrt(p1 * (1 - p1) / trials)
assert abs(simulated - p1) < 5 * sim_error
assert abs(ions.mean() - 1 / eta0) < 5 * np.sqrt((1 - eta0) / trials) / eta0


# Best detection efficiency for the first-click rule, from the process itself
def best_eta(y):
    found = minimize_scalar(lambda e: -ion_process(e, y)[1],
                            bounds=(0.05, 1.0), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, -found.fun


y_low = 0.20
eta_best, p_best = best_eta(y_low)
p_empty_best = ion_process(eta_best, y_low)[0]
assert abs(eta_best - y_low / (1 - y_low)) < 1e-4
assert abs(p_best - 1 / (4 * (1 - y_low))) < 1e-8
assert abs(p_empty_best - 0.5) < 1e-4
for y in (0.5, 0.85):
    scan = [ion_process(e, y)[1] for e in np.linspace(0.1, 1.0, 19)]
    assert np.all(np.diff(scan) > 0)


# Timed implant without detection: explicit sum over the ion number
def timed_one(mean_ions, y):
    n = np.arange(0, 120)
    return np.sum(poisson.pmf(n, mean_ions) * binom.pmf(1, n, y))


timed = minimize_scalar(lambda m: -timed_one(m, y_low), bounds=(0.5, 20),
                        method="bounded", options={"xatol": 1e-7})
p_timed = -timed.fun
assert abs(p_timed - np.exp(-1)) < 1e-9
assert abs(timed.x - 1 / y_low) < 1e-3
y_even = brentq(lambda y: best_eta(y)[1] - p_timed, 0.25, 0.45, xtol=1e-8)
assert abs(y_even - (1 - np.e / 4)) < 1e-6

# Perfect detector, stopping at click number m
later = []
dist = np.array([1.0])
for m in range(1, 13):
    dist = np.convolve(dist, [1 - y_low, y_low])
    later.append(dist[1])
    assert abs(dist[1] - m * y_low * (1 - y_low) ** (m - 1)) < 1e-12
clicks_best = 1 + int(np.argmax(np.round(later, 12)))
p_clicks = max(later)
assert p_clicks > p_timed > p_best > later[0]

# Correlated detection and activation
p11, p10, p01, p00 = 0.45, 0.05, 0.10, 0.40
joint = follow_process([p00, p01], [p10, p11])[1]
assert abs(joint - p_one_joint(p11, p10, p01, p00)) < 1e-12
assert abs(joint - p_one(p11 + p10, p11 + p01)) > 0.05
# Model case: an extra share of the ions is neither detected nor active. The
# other ions are detected and activated independently, at rates that keep the
# overall eta and y fixed. It does not describe backscattered 14 keV P ions:
# these are rarer (about 0.3%) and leave enough ionisation to be detected.
back = 0.02
b11 = eta0 * y0 / (1 - back)
b10, b01 = eta0 - b11, y0 - b11
b00 = 1 - b11 - b10 - b01
assert min(b11, b10, b01, b00) >= 0
p_back = follow_process([b00, b01], [b10, b11])[1]
assert abs(p_back - p_one_joint(b11, b10, b01, b00)) < 1e-12

# Several ions per pulse and dark triggers
mu, dark = 0.02, 1e-5
for case in ((eta0, y0, mu, 0.0), (eta0, y0, mu, dark), (0.6, 0.4, 0.7, 0.05)):
    assert abs(pulse_process(*case)[1] - p_one_pulsed(*case)) < 1e-10
assert abs(p_one_pulsed(eta0, y0, 1e-5, 0.0) - p1) < 1e-4
p_pile = pulse_process(eta0, y0, mu, 0.0)[1]
p_dark = pulse_process(eta0, y0, mu, dark)[1]

# Yield lowered for all ions of a site that received more than one
yield_loss = 0.10
n = np.arange(1, 60)
p_n = eta0 * (1 - eta0) ** (n - 1)
y_n = np.where(n > 1, y0 * (1 - yield_loss), y0)
p_damage = np.sum(p_n * binom.pmf(1, n, y_n))

# Chance that two ions come to rest close together (isotropic Gaussian spread)
straggle_nm, pair_radius_nm = 8.0, 1.0
width = np.sqrt(2) * straggle_nm
p_close = quad(lambda r: 4 * np.pi * r**2 * np.exp(-r**2 / (2 * width**2))
               / (2 * np.pi * width**2) ** 1.5, 0, pair_radius_nm)[0]
assert abs(p_close / maxwell.cdf(pair_radius_nm, scale=width) - 1) < 1e-8

# Thermal ionisation of one donor in a box of silicon
binding_mev, temperature, box_um3, dos_mass = 45.0, 1.0, 1.0, 1.08
kt = const.k * temperature
binding_ratio = binding_mev * 1e-3 * const.e / kt
band_density = 2 * (2 * np.pi * dos_mass * const.m_e * kt / const.h**2) ** 1.5
log_ionised = (np.log(band_density * box_um3 * 1e-18 / 2)
               - binding_ratio) / np.log(10)
assert log_ionised < -100

example = ion_process(eta0, y0)
print("EXAMPLE: P in Si, about 14 keV (rough typical inputs)")
print(f"detection efficiency eta             {eta0:.2f}")
print(f"activation yield y                   {y0:.2f}")
print(f"s = eta + y - eta*y                  {eta0 + y0 - eta0*y0:.4f}")
print(f"mean ions per site                   {1/eta0:.4f}")
print(f"mean active donors per site          {y0/eta0:.4f}")
print(f"probability of more than one ion     {1-eta0:.4f}")
print(f"P(no active donor)                   {example[0]:.4f}")
print(f"P(exactly one), formula              {p1:.4f}")
print(f"P(exactly one), event process        {example[1]:.4f}")
print(f"P(two or more)                       {example[2:].sum():.4f}")
print(f"part of P1 from a single ion         {eta0*y0:.4f}")
print(f"part of P1 from two or more ions     {p1-eta0*y0:.4f}")
print(f"expected good sites out of 100       {100*p1:.1f}")
print(f"simulated P1 ({trials} sites)        {simulated:.4f}")
print(f"standard error of simulation         {sim_error:.4f}")
print(f"largest error, distribution test     {largest_error:.1e}")
print("LOW-YIELD MODEL CASE")
print(f"activation yield                     {y_low:.2f}")
print(f"P1, first click, perfect detector    {later[0]:.4f}")
print(f"best eta for first-click rule        {eta_best:.4f}")
print(f"P1 at best eta                       {p_best:.4f}")
print(f"P(no active donor) at best eta       {p_empty_best:.4f}")
print(f"timed implant, best mean ion number  {timed.x:.3f}")
print(f"timed implant, best P1               {p_timed:.4f}")
print(f"perfect detector, lowest best click  {clicks_best}")
print(f"P1 when stopped at that click        {p_clicks:.4f}")
print(f"break-even yield, tuned first click  {y_even:.4f}")
print("WHAT-IF CASES FOR THE EXAMPLE (rough assumed sizes)")
print(f"P1 if yield is 0.80                  {p_one(eta0, 0.80):.4f}")
print(f"P1 if yield is 0.90                  {p_one(eta0, 0.90):.4f}")
print(f"mean ions per pulse                  {mu:.2f}")
print(f"change of P1 from pulse pile-up      {p_pile-p1:+.5f}")
print(f"dark-trigger probability per pulse   {dark:.0e}")
print(f"further change from dark triggers    {p_dark-p_pile:+.5f}")
print(f"extra share undetected and inactive  {back:.2f}")
print(f"change of P1 at fixed eta and y      {p_back-p1:+.5f}")
print(f"relative yield loss, multi-ion site  {yield_loss:.2f}")
print(f"change of P1 from that loss          {p_damage-p1:+.5f}")
print(f"position spread per axis             {straggle_nm:.1f} nm")
print(f"pair distance limit                  {pair_radius_nm:.1f} nm")
print(f"P(two given ions closer than limit)  {p_close:.2e}")
print(f"donor binding energy                 {binding_mev:.0f} meV")
print(f"temperature of use                   {temperature:.1f} K")
print(f"silicon volume for free electron     {box_um3:.1f} um3")
print(f"density-of-states mass (all valleys) {dos_mass:.2f} m_e")
print(f"binding energy / kT                  {binding_ratio:.0f}")
print(f"log10(ionised/neutral)               {log_ionised:.0f}")
print("finished without a failed check")
```

Printed output:

```
EXAMPLE: P in Si, about 14 keV (rough typical inputs)
detection efficiency eta             0.95
activation yield y                   0.85
s = eta + y - eta*y                  0.9925
mean ions per site                   1.0526
mean active donors per site          0.8947
probability of more than one ion     0.0500
P(no active donor)                   0.1436
P(exactly one), formula              0.8198
P(exactly one), event process        0.8198
P(two or more)                       0.0367
part of P1 from a single ion         0.8075
part of P1 from two or more ions     0.0123
expected good sites out of 100       82.0
simulated P1 (400000 sites)        0.8208
standard error of simulation         0.0006
largest error, distribution test     4.5e-16
LOW-YIELD MODEL CASE
activation yield                     0.20
P1, first click, perfect detector    0.2000
best eta for first-click rule        0.2500
P1 at best eta                       0.3125
P(no active donor) at best eta       0.5000
timed implant, best mean ion number  5.000
timed implant, best P1               0.3679
perfect detector, lowest best click  4
P1 when stopped at that click        0.4096
break-even yield, tuned first click  0.3204
WHAT-IF CASES FOR THE EXAMPLE (rough assumed sizes)
P1 if yield is 0.80                  0.7754
P1 if yield is 0.90                  0.8636
mean ions per pulse                  0.02
change of P1 from pulse pile-up      -0.00574
dark-trigger probability per pulse   1e-05
further change from dark triggers    -0.00039
extra share undetected and inactive  0.02
change of P1 at fixed eta and y      +0.02792
relative yield loss, multi-ion site  0.10
change of P1 from that loss          +0.00513
position spread per axis             8.0 nm
pair distance limit                  1.0 nm
P(two given ions closer than limit)  1.83e-04
donor binding energy                 45 meV
temperature of use                   1.0 K
silicon volume for free electron     1.0 um3
density-of-states mass (all valleys) 1.08 m_e
binding energy / kT                  522
log10(ionised/neutral)               -223
finished without a failed check
```
